# The Exciton Mott Density of GaAs from Debye Screening

## The physical situation

Light absorbed in cold, pure GaAs creates electrons and holes, which can pair into excitons. An exciton is held together by the Coulomb attraction, weakened by the permittivity of the crystal. Raising the excitation also raises the number of unbound carriers. These gather around charges of opposite sign and shorten the range of the attraction. Beyond some density the attraction no longer supports a bound state. This is the exciton Mott density. What is it at 77 K, and how do corrections to the screening change it?

The model has isotropic parabolic bands with masses $m_e$ and $m_h$, a static permittivity $\varepsilon=\varepsilon_r\varepsilon_0$, and carriers at the lattice temperature $T$. There are $n$ free electrons and $n$ free holes per unit volume; bound pairs are not included in $n$. SI units are used in the equations, and $e>0$.

The reduced mass is $\mu=m_em_h/(m_e+m_h)$. The unscreened exciton has Bohr radius and Rydberg

$$a=\frac{4\pi\varepsilon\hbar^2}{\mu e^2},\qquad R=\frac{\hbar^2}{2\mu a^2}.$$

The first definition gives $e^2/(4\pi\varepsilon)=\hbar^2/(\mu a)$, and the second turns this into

$$\frac{e^2}{4\pi\varepsilon}=2Ra. \tag{1}$$

The ratio $R/kT$ will be the expansion parameter.

## Screening by both species

Place a hole at the origin and let $\phi$ be the total potential around it. A plasma electron has energy $-e\phi$ and a plasma hole $+e\phi$. With Boltzmann statistics their densities are $n e^{e\phi/kT}$ and $n e^{-e\phi/kT}$. For $e|\phi|\ll kT$ the induced charge density is

$$\rho=e n\left[\left(1-\frac{e\phi}{kT}\right)-\left(1+\frac{e\phi}{kT}\right)\right]=-\frac{2ne^2}{kT}\phi .$$

Away from the origin, Poisson's equation $\nabla^2\phi=-\rho/\varepsilon$ becomes

$$\nabla^2\phi=\frac{\phi}{\lambda^2},\qquad \lambda^2=\frac{\varepsilon kT}{2ne^2}. \tag{2}$$

The factor 2 is there because both species respond. The decaying solution with the right point charge is $\phi=e\,e^{-r/\lambda}/(4\pi\varepsilon r)$, so the electron of the exciton has potential energy

$$V(r)=-\frac{e^2}{4\pi\varepsilon r}e^{-r/\lambda}.$$

Screening also lowers the energy of each separate carrier. In this static model that shift does not depend on the electron–hole distance. It moves the bound level and the edge of the pair continuum together, and binding energies are measured from the shifted edge.

## When does the screened attraction bind?

For an s state write the radial function as $u(r)/r$. Then

$$-\frac{\hbar^2}{2\mu}\frac{d^2u}{dr^2}+V(r)u=Eu .$$

Set $x=r/\lambda$, multiply by $2\mu\lambda^2/\hbar^2$, and put $E=0$ for a state about to unbind:

$$-u''=G\frac{e^{-x}}{x}u,\qquad G=\frac{2\mu\lambda e^2}{4\pi\varepsilon\hbar^2}=\frac{2\lambda}{a}. \tag{3}$$

Here $u(0)=0$, and at threshold $u$ tends to a constant at large $x$. States with angular momentum feel an added repulsion, so the s state is the last to unbind.

In units of $\hbar^2/(2\mu\lambda^2)$, the energy of a trial function has the sign of $\int u'^2dx-G\int u^2e^{-x}/x\,dx$. Binding is possible once $G$ exceeds the minimum of

$$\frac{\int_0^\infty u'^2dx}{\int_0^\infty u^2e^{-x}/x\,dx}.$$

A trial function that tends to a constant $u_\infty$ is allowed. Bringing it linearly to zero between $L$ and $2L$ costs $u_\infty^2/L$ in the numerator, which vanishes as $L\to\infty$.

Take a sum of the functions $1-e^{-kx}$ with $k=1,2,\dots$ The numerator has matrix elements

$$K_{jk}=jk\int_0^\infty e^{-(j+k)x}dx=\frac{jk}{j+k}.$$

For the denominator, expand the product:

$$(1-e^{-jx})(1-e^{-kx})e^{-x}=\left[e^{-x}-e^{-(1+j)x}\right]-\left[e^{-(1+k)x}-e^{-(1+j+k)x}\right].$$

Since $\int_0^\infty(e^{-\alpha x}-e^{-\beta x})dx/x=\ln(\beta/\alpha)$,

$$P_{jk}=\ln\frac{(1+j)(1+k)}{1+j+k}.$$

One function gives $G=K_{11}/P_{11}=0.5/0.28768=1.738$, or $\lambda/a=0.869$. For two functions, stationarity requires $\det(K-GP)=0$:

$$\det K-G\,(K_{11}P_{22}+K_{22}P_{11}-2K_{12}P_{12})+G^2\det P=0 .$$

The entries are $K_{11}=1/2$, $K_{12}=2/3$, $K_{22}=1$, $P_{11}=0.287682$, $P_{12}=0.405465$ and $P_{22}=0.587787$. Hence

$$0.055556-0.040955\,G+0.004694\,G^2=0,$$

whose lower root is $G=1.680$. Both values are upper bounds on the threshold. Integrating equation (3) outward numerically, and adjusting $G$ until the slope vanishes at large $x$, gives $G=1.6798$. The binding condition is therefore

$$\lambda>ca,\qquad c=0.8399. \tag{4}$$

## Leading density

Put $\lambda=ca$ into equation (2) and solve for $n$:

$$n_M=\frac{\varepsilon kT}{2e^2c^2a^2}.$$

Equation (1) gives $\varepsilon/e^2=1/(8\pi Ra)$, so

$$\boxed{n_M=\frac{kT}{16\pi c^2Ra^3}} \tag{5}$$

At fixed material parameters $n_M$ is proportional to $T$, because hotter carriers screen less. Since $a\propto\varepsilon_r/\mu$, the first form also gives $n_M\propto T\mu^2/\varepsilon_r$.

For GaAs take the rough typical values $\varepsilon_r=12.9$, $m_e=0.067\,m_0$ and a heavy-hole mass $m_h=0.50\,m_0$, where $m_0$ is the free-electron mass. Then $\mu=0.0591\,m_0$, $a=11.55$ nm and $R=4.83$ meV. At 77 K, $kT=6.64$ meV and $kT/R=1.374$. The threshold length is $ca=0.840\times11.55=9.70$ nm, and

$$n_M=\frac{1.374}{16\pi(0.8399)^2(11.55\times10^{-7}\ \mathrm{cm})^3}=2.5\times10^{16}\ \mathrm{cm^{-3}},$$

or $2.5\times10^{22}\ \mathrm{m^{-3}}$. If one species alone screened, the factor 2 in equation (2) would be absent and the result would be $5.0\times10^{16}\ \mathrm{cm^{-3}}$.

## How the binding disappears

Below threshold, equations (2) and (4) give $\lambda/a=c\sqrt{n_M/n}$. When $\lambda\gg a$, expand the potential using equation (1):

$$V=-2Ra\left(\frac1r-\frac1\lambda+\frac{r}{2\lambda^2}-\cdots\right).$$

The hydrogenic ground state has mean radius $3a/2$. To second order in $a/\lambda$ the last term contributes through this mean, and the binding energy is

$$E_b\simeq R\left(1-\frac{2a}{\lambda}+\frac{3a^2}{2\lambda^2}\right).$$

At $n=0.01\,n_M$, $\lambda/a=8.40$ and this gives $4.83(1-0.238+0.021)=3.78$ meV. Solving the radial equation on a finite-difference grid also gives 3.78 meV. The same numerical method gives 2.04 meV at $0.1\,n_M$ and 0.34 meV at $0.5\,n_M$. Most of the binding is lost well before the Mott density.

## The first correction to the screening: Fermi statistics

Equation (5) used Boltzmann statistics. For a band with effective density of states

$$N_i=2\left(\frac{m_ikT}{2\pi\hbar^2}\right)^{3/2},\qquad i=e,h,$$

let $z=e^{\eta}$, where $\eta kT$ is the chemical potential measured from the band edge into the band. Expanding the Fermi function in powers of $z$ and integrating over the parabolic density of states gives

$$n=N_i\left(z-\frac{z^2}{2^{3/2}}+\cdots\right).$$

Linear screening depends on how $n$ changes when a slowly varying potential shifts $\eta$. As $dz/d\eta=z$,

$$\frac{dn}{d\eta}=N_i\left(z-\frac{2z^2}{2^{3/2}}+\cdots\right)=n-\frac{N_iz^2}{2^{3/2}}+\cdots=n-\frac{n^2}{2\sqrt2\,N_i}+\cdots,$$

where $z=n/N_i$ suffices in the small term. The Pauli principle makes a band less responsive. In equation (2), $2n$ is replaced by the sum of $dn/d\eta$ over both bands. At threshold this sum must still equal $2n_M$, since $\lambda=ca$ is unchanged:

$$2n-\frac{n^2}{2\sqrt2}\left(\frac1{N_e}+\frac1{N_h}\right)=2n_M .$$

Replacing $n^2$ by $n_M^2$ in the small term gives

$$n\simeq n_M\left[1+\frac{n_M}{4\sqrt2}\left(\frac1{N_e}+\frac1{N_h}\right)\right]. \tag{6}$$

To see the order of this term, use $\hbar^2=2\mu Ra^2$ in $N_i$:

$$N_i=\frac{2}{a^3}\left(\frac{m_i}{\mu}\,\frac{kT}{4\pi R}\right)^{3/2}.$$

Dividing equation (5) by this, with $(4\pi)^{3/2}/(32\pi)=\sqrt\pi/4$,

$$\frac{n_M}{N_i}=\frac{\sqrt\pi}{4c^2}\left(\frac{\mu}{m_i}\right)^{3/2}\left(\frac{R}{kT}\right)^{1/2}.$$

The correction therefore falls as $(R/kT)^{1/2}$ at high temperature:

$$\boxed{\frac{n}{n_M}\simeq1+\frac{\sqrt{\pi}}{16\sqrt2\,c^2}\left[\left(\frac{\mu}{m_e}\right)^{3/2}+\left(\frac{\mu}{m_h}\right)^{3/2}\right]\left(\frac{R}{kT}\right)^{1/2}} \tag{7}$$

In the example $N_e=5.66\times10^{16}\ \mathrm{cm^{-3}}$ and $n_M/N_e=0.444$. The heavier holes contribute less by the factor $(0.067/0.50)^{3/2}=0.049$. The correction is $0.444\times1.049/(4\sqrt2)=0.082$. Numerical evaluation of the full Fermi integrals gives a ratio of 1.082 and a density of $2.7\times10^{16}\ \mathrm{cm^{-3}}$.

Equation (7) corrects the screening only. The Pauli principle also acts on the exciton itself, because its electron and hole cannot scatter into filled states. In the wave equation of a pair at rest this multiplies the attraction by $1-f_e-f_h$, where $f_i$ is the occupation of a state in band $i$. At high temperature the exciton uses only states near the band edges, where Boltzmann statistics give $f_i=n/N_i$. The strength parameter becomes

$$G=\frac{2\lambda}{a}\left(1-B\frac{n}{n_M}\right),\qquad B=n_M\left(\frac1{N_e}+\frac1{N_h}\right).$$

With $\lambda=ca\sqrt{n_M/n}$, the condition $G=2c$ reads $\sqrt{n/n_M}=1-Bn/n_M$. For small $B$ this gives $n/n_M\simeq1-2B$. Blocking is thus of the same order in $R/kT$ as equation (7), but larger and of opposite sign, so the two together lower the density. In the example $B=0.444\times1.049=0.466$, which is not small, and the condition gives $n/n_M=0.55$, or $1.4\times10^{16}\ \mathrm{cm^{-3}}$. This overestimates the blocking at 77 K, because the occupation falls away from the band edge. The numerical results below leave blocking out.

## The next power: carriers are not points

A carrier cannot follow a potential that varies within its thermal wavelength. For wave number $q$, the static response of a Maxwellian gas, relative to its value at $q=0$, is a thermal average of differences of occupation divided by differences of energy. Let $t$ be the momentum along $q$ in units of $\sqrt{2mkT}$, and $s=\hbar q/\sqrt{2mkT}$. Then

$$F=\frac1{\sqrt\pi}\int_{-\infty}^{\infty}\frac{e^{-(t-s/2)^2}-e^{-(t+s/2)^2}}{2ts}dt
=\frac{e^{-s^2/4}}{\sqrt\pi}\int_{-\infty}^{\infty}e^{-t^2}\frac{\sinh(ts)}{ts}dt .$$

Use $\sinh(ts)/(ts)=1+t^2s^2/6+\cdots$ and the average $\langle t^2\rangle=1/2$:

$$F=\left(1-\frac{s^2}{4}\right)\left(1+\frac{s^2}{12}\right)+\cdots=1-\frac{\hbar^2q^2}{12mkT}+\cdots .$$

Averaging over the two species, with $1/m_e+1/m_h=1/\mu$, replaces $\lambda^{-2}$ by

$$\lambda^{-2}(1-\ell^2q^2),\qquad \ell^2=\frac{\hbar^2}{24\mu kT}=\frac{Ra^2}{12kT}.$$

With $\delta=\ell^2/\lambda^2$, the Fourier transform of the attraction is

$$V_q=-\frac{e^2}{\varepsilon}\,\frac{1}{q^2(1-\delta)+\lambda^{-2}} .$$

This is a Yukawa potential stronger by $1/(1-\delta)$, with range $\lambda\sqrt{1-\delta}$. The strength parameter in equation (3) becomes $G=(2\lambda/a)(1-\delta)^{-1/2}$. Setting it to $2c$ gives $\lambda^2=c^2a^2(1-\delta)$, and hence

$$\frac{n}{n_M}=\frac1{1-\delta}\simeq1+\frac{1}{12c^2}\frac{R}{kT}. \tag{8}$$

The expansion of $F$ fails for $r\lesssim\ell$. There $u^2\propto r^2$ and the added potential is of order $\delta/r$, so that region contributes only at order $\delta\,\ell^2/a^2$, which is of higher order.

At 77 K equation (8) gives an increase of 0.086. Solving for the threshold numerically with the full $F$, still with Boltzmann statistics, gives 0.074. The term is formally smaller than the Fermi correction, but at $kT/R=1.374$ the two are about equal. Their sum is not the whole change in the density, because blocking, the next Fermi term and correlations between carriers are left out.

## A hotter case

Keep the material parameters fixed and raise the temperature to 300 K. Then $kT/R=1.374\times300/77=5.35$, and equation (5) gives $n_M=9.8\times10^{16}\ \mathrm{cm^{-3}}$. The Fermi correction falls to $0.082\sqrt{77/300}=0.042$ and the wavelength correction to $0.086\times77/300=0.022$. Their order is now the one the asymptotic analysis predicts. Blocking remains larger than both: $B=0.466\sqrt{77/300}=0.236$, and the band-edge condition $\sqrt{n/n_M}=1-Bn/n_M$ gives $n/n_M=0.70$.

## The opposite limit

As $T\to0$, equation (5) tends to zero, but Boltzmann statistics have then failed. Could degenerate long-wavelength screening replace them? With Fermi energies $E_i=\hbar^2k_F^2/(2m_i)$ and $k_F^3=3\pi^2n$, the response of each band is $3n/(2E_i)$, so

$$\lambda^{-2}=\frac{e^2}{\varepsilon}\,\frac{3n(m_e+m_h)}{\hbar^2k_F^2}
=\frac{4\pi}{\mu a}\,\frac{k_F(m_e+m_h)}{\pi^2}.$$

The last step uses $e^2/(\varepsilon\hbar^2)=4\pi/(\mu a)$ and $3n=k_F^3/\pi^2$. Setting $\lambda=ca$ gives

$$k_Fa=\frac{\pi}{4c^2}\,\frac{\mu}{m_e+m_h}\le\frac{\pi}{16c^2}=0.28,$$

because $\mu/(m_e+m_h)\le1/4$. Long-wavelength screening needs a potential that varies slowly over $1/k_F$. Here the potential varies over $ca$, and $k_Fca<0.24$, so the condition is violated for every mass ratio. The criterion $\lambda=ca$ with local screening cannot be carried to zero temperature.

## How far the number can be trusted

**Linear screening.** The number of carriers within a sphere of radius $\lambda$ at threshold is

$$\frac{4\pi}{3}(ca)^3\,2n_M=\frac{c}{6}\,\frac{kT}{R}=0.19 .$$

A smooth screening cloud needs many carriers, which means $kT\gg7R$. The potential energy at $r=\lambda$ is also $0.64\,kT$, not a small fraction of it. At 77 K the linear theory is used outside its controlled range. For this reason the result is an order of magnitude, and the screening corrections of 7 to 9% show trends within the model, not its accuracy.

**Slow holes.** The plasma energy is $\hbar\sqrt{ne^2/(\varepsilon\mu)}$, which equals $\sqrt{RkT}/c=6.7$ meV at $n_M$. For holes alone, $m_h$ replaces $\mu$ and the value is 2.3 meV, below $R$. Holes cannot fully follow the internal motion of a tightly bound exciton. If they did not screen at all, the density would be the one-species value, $5.0\times10^{16}\ \mathrm{cm^{-3}}$.

**Bound pairs.** In equilibrium the chemical potential of an exciton is the sum of those of its carriers. With spin weights 2, 2 and 4, and binding energy tending to zero, this gives a bound-pair density $n^2[2\pi\hbar^2/(\mu kT)]^{3/2}$. Just below threshold it is $2.7\times10^{16}\ \mathrm{cm^{-3}}$, comparable with $n_M$. This simple count drops abruptly to zero at threshold, so it indicates a size and not a physical jump. It also gives the bound level full weight and leaves out the accompanying change in the unbound states, which cancels part of it near threshold. The count is therefore an overestimate of how far the total density of pairs exceeds the free density.

**The real valence band.** The parameters are in the typical range for GaAs, but its valence band is not a single isotropic heavy-hole band. Heavy and light holes both enter the exciton. With a rough light-hole mass of $0.08\,m_0$, averaging the two inverse masses gives $\mu=0.0451\,m_0$ and $a=15.1$ nm. At fixed permittivity and temperature the density falls by the factor $(11.55/15.14)^2=0.58$, to $1.5\times10^{16}\ \mathrm{cm^{-3}}$. This shift is larger than either correction to the screening. In a real sample the carriers may also be hotter than the lattice, which raises the leading estimate, equation (5), in proportion to their temperature; the corrections change with temperature too.

Together with the blocking estimate, these variations span roughly $1.4$ to $5\times10^{16}\ \mathrm{cm^{-3}}$. They are separate estimates, not error limits, and they can compound: the averaged hole mass reduces $B$ to $0.466\times0.58=0.27$, and with band-edge blocking the density is then about $1.0\times10^{16}\ \mathrm{cm^{-3}}$. They show the spread to expect, and they support a Mott density of order $10^{16}\ \mathrm{cm^{-3}}$ for GaAs at 77 K.
